**Convergence of an expanding level-set circle**

The program evolves a circle of initial radius $R_0$ at constant normal speed $F$ to the ideal radius $R=R_0+Ft$, using first-order Godunov differences on grids of spacing $h$. When the level-set function starts as the signed distance to the circle, the leading-order results are a mean radius error $-(2h/3\pi)\ln(R/R_0)$ and an enclosed-area error $-(4/3)hR\ln(R/R_0)$. The program asserts first-order convergence on the finest pair of grids, both extrapolated coefficients, the angular pattern of the lag and its spread. It also asserts the logarithmic law at an earlier time, the weak effect of halving the time step, and the $-\pi h^2/6$ bias of the triangle area rule. The extrapolated coefficients are −0.2331 for the mean radius and −219.71 nm for the area, against −0.2331 and −219.72 nm from the formulas. When the contour level is shifted to make the measured area correct, an rms radius error of 0.307 nm remains at $h=2.5$ nm and still falls in proportion to $h$. The closing estimates of temperature, roughness and capillary effects rest on rough typical inputs. The shadowing estimate is a deliberately high bound: its sticking probability of 0.01 is some 500 times the value of about $2\times10^{-5}$ that the growth speed and pressure imply for pure silane.

## Verification by program

```python
# Result under test: a circle growing at constant normal speed F, computed with
# the first-order Godunov level-set scheme on a square grid of spacing h from a
# signed-distance start, has
#   radius error(theta) = -(h/2) g(theta) ln(R/R0),
#   g = |sin cos| (|sin| + |cos|),   R = R0 + F t,
#   mean radius error   = -(2 h / (3 pi)) ln(R/R0),
#   enclosed-area error = -(4/3) h R ln(R/R0),
# to leading order in h. Area does not see the angular spread at first order.
# phi: level-set function, negative inside. Lengths in nm, times in min.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import RectBivariateSpline
from scipy.optimize import brentq

R0, F, T_END = 50.0, 10.0, 10.0
HALF_BOX = 180.0
CENTRE = (1.7, 0.9)          # off the grid nodes, to avoid a special symmetry
THETA = (np.arange(720) + 0.5) * 2 * np.pi / 720


def make_grid(h):
    n = int(round(HALF_BOX / h))
    return np.arange(-n, n + 1) * h


def distance_field(axis, radius, centre):
    return np.hypot(axis[:, None] - centre[0], axis[None, :] - centre[1]) - radius


def upwind_slope(phi, h, direction):
    """Godunov slope magnitude for outward motion."""
    slope = np.zeros_like(phi)
    d = np.diff(phi, axis=direction) / h
    if direction == 0:
        np.maximum(slope[1:], d, out=slope[1:])
        np.maximum(slope[:-1], -d, out=slope[:-1])
    else:
        np.maximum(slope[:, 1:], d, out=slope[:, 1:])
        np.maximum(slope[:, :-1], -d, out=slope[:, :-1])
    return slope


def evolve(h, t_end, courant=0.5):
    axis = make_grid(h)
    phi = distance_field(axis, R0, CENTRE)
    steps = int(round(F * t_end / (courant * h)))
    dt = t_end / steps
    for _ in range(steps):
        sx = upwind_slope(phi, h, 0)
        sy = upwind_slope(phi, h, 1)
        phi = phi - dt * F * np.sqrt(sx * sx + sy * sy)
    return axis, phi


def front_radii(spline, guess, level=0.0):
    """Distance from the centre to the contour phi = level along each ray."""
    rho = np.full(THETA.size, float(guess))
    for _ in range(40):
        value = spline.ev(CENTRE[0] + rho * np.cos(THETA),
                          CENTRE[1] + rho * np.sin(THETA)) - level
        rho = rho - value
    assert np.max(np.abs(value)) < 1e-8
    return rho


def enclosed_area(phi, h):
    """Area of phi < 0 with phi linear on two triangles per cell."""
    a, b = phi[:-1, :-1], phi[1:, :-1]
    c, d = phi[1:, 1:], phi[:-1, 1:]
    count = 0.0
    for tri in ((a, b, c), (a, c, d)):
        low = np.minimum(np.minimum(tri[0], tri[1]), tri[2])
        high = np.maximum(np.maximum(tri[0], tri[1]), tri[2])
        count += np.count_nonzero(high <= 0)
        cut = (low < 0) & (high > 0)
        v = np.sort(np.array([p[cut] for p in tri]), axis=0)
        with np.errstate(divide="ignore", invalid="ignore"):
            one_inside = v[0]**2 / ((v[1] - v[0]) * (v[2] - v[0]))
            two_inside = 1 - v[2]**2 / ((v[2] - v[0]) * (v[2] - v[1]))
        count += np.sum(np.where(v[1] >= 0, one_inside, two_inside))
    return count * h * h / 2


def g(theta):
    s, c = np.abs(np.sin(theta)), np.abs(np.cos(theta))
    return s * c * (s + c)


R = R0 + F * T_END
log_growth = np.log(R / R0)
area_ideal = np.pi * R**2

# Angular averages: quadrature against closed forms
g_mean, g_square = 4 / (3 * np.pi), 1 / 8 + 1 / (3 * np.pi)
q1 = quad(g, 0, np.pi / 2)[0] * 2 / np.pi
q2 = quad(lambda x: g(x)**2, 0, np.pi / 2)[0] * 2 / np.pi
assert abs(q1 - g_mean) < 1e-9 and abs(q2 - g_square) < 1e-9
g_spread = np.sqrt(g_square - g_mean**2)
g_max = np.max(g(np.linspace(0, np.pi / 2, 10001)))
assert abs(g_max - 1 / np.sqrt(2)) < 1e-7

# Bias of the area measurement on exact distance fields, averaged over offsets
h_bias = 5.0
axis_bias = make_grid(h_bias)
shifts = (np.arange(8) + 0.5) / 8 * h_bias
bias = np.mean([enclosed_area(distance_field(axis_bias, R, (u, v)), h_bias)
                - area_ideal for u in shifts for v in shifts])
bias_formula = -np.pi * h_bias**2 / 6
assert abs(bias / bias_formula - 1) < 0.03

# Grid refinement
spacings = np.array([10.0, 5.0, 2.5, 1.25, 0.625])
rows = []
for h in spacings:
    axis, phi = evolve(h, T_END)
    exact = distance_field(axis, R, CENTRE)
    ray_floor = np.max(np.abs(
        front_radii(RectBivariateSpline(axis, axis, exact), R) - R))
    assert ray_floor < 1e-3 * h
    spline = RectBivariateSpline(axis, axis, phi)
    rho = front_radii(spline, R)
    delta = rho - R
    area = enclosed_area(phi, h)
    # radii and triangles are separate measurements of the same front;
    # they may differ by the second-order bias of the triangle rule
    assert abs(area - np.pi * np.mean(rho**2)) < h * h
    level = brentq(lambda c: enclosed_area(phi - c, h) - area_ideal, 0.0, h,
                   xtol=1e-10)
    fixed = front_radii(spline, R, level) - R
    rows.append((delta.mean(), delta.std(), -delta.min(), area - area_ideal,
                 np.sqrt(np.mean(fixed**2)), fixed.mean(),
                 enclosed_area(exact, h) - area_ideal))
table = np.array(rows)
mean_err, spread, max_lag, area_err, rms_fixed, mean_fixed, area_floor = table.T
orders = np.log2(np.abs(table[:-1, :5] / table[1:, :5]))
assert np.all(np.abs(orders[-1] - 1) < 0.05)

# Leading coefficients, with the next order removed by extrapolation
mean_coef = 2 * mean_err[-1] / spacings[-1] - mean_err[-2] / spacings[-2]
area_coef = 2 * area_err[-1] / spacings[-1] - area_err[-2] / spacings[-2]
mean_coef_formula = -2 / (3 * np.pi) * log_growth
area_coef_formula = -4 / 3 * R * log_growth
assert abs(mean_coef / mean_coef_formula - 1) < 0.03
assert abs(area_coef / area_coef_formula - 1) < 0.03

# Angular pattern and spread on the finest grid (delta, fixed from last pass)
h_fine = spacings[-1]
pattern = -h_fine / 2 * g(THETA) * log_growth
pattern_dev = np.max(np.abs(delta - pattern)) / np.max(np.abs(pattern))
spread_formula = h_fine / 2 * log_growth * g_spread
assert pattern_dev < 0.06
assert abs(spread[-1] / spread_formula - 1) < 0.05

# Correcting the area leaves the shape error
assert abs(rms_fixed[-1] / spread_formula - 1) < 0.05
assert abs(mean_fixed[-1]) < 0.03 * rms_fixed[-1]

# Logarithmic growth at an earlier time
t_early, h_early = 4.0, 1.25
R_early = R0 + F * t_early
axis, phi = evolve(h_early, t_early)
early = np.mean(front_radii(RectBivariateSpline(axis, axis, phi), R_early)) - R_early
early_formula = -2 * h_early / (3 * np.pi) * np.log(R_early / R0)
assert abs(early / early_formula - 1) < 0.05

# Halving the time step hardly changes the leading error
axis, phi = evolve(2.5, T_END, courant=0.25)
half_dt = np.mean(front_radii(RectBivariateSpline(axis, axis, phi), R)) - R
assert abs(half_dt / mean_err[2] - 1) < 0.04

# Effects left out of the constant-speed model; inputs are rough typical values,
# except the sticking probability, which is set high to bound the shadowing
temp, pressure_torr, activation_ev = 893.0, 0.2, 1.7
surface_energy, atom_volume = 1.0, 2.0e-29       # J/m2, m3
roughness_fraction, sticking, pitch = 0.05, 0.01, 1000.0
molecule_diameter = 0.5e-9                       # m
film = F * T_END
kT = const.k * temp
temp_effect = film * activation_ev * const.e / (kT * temp)
cap_length = surface_energy * atom_volume / kT * 1e9
# pessimistic case: reverse flux as large as the net growth flux
cap_run = solve_ivp(lambda t, y: F * (1 - cap_length / y), (0, T_END), [R0],
                    rtol=1e-9, atol=1e-9)
cap_effect = R - cap_run.y[0, -1]
assert abs(cap_effect / (cap_length * log_growth) - 1) < 0.05
shadow_effect = film * sticking * R / (pitch - R)
free_path = kT / (np.sqrt(2) * np.pi * molecule_diameter**2
                  * pressure_torr * const.torr) * 1e3
h_for_1nm = 2 * 1.0 / (g_max * log_growth)

print(f"R0 = {R0:.0f} nm, F = {F:.0f} nm/min, t = {T_END:.0f} min")
print(f"ideal radius {R:.0f} nm, ideal area {area_ideal:.1f} nm2")
print(f"ln(R/R0) = {log_growth:.4f}; F dt/h = 0.5; half box {HALF_BOX:.0f} nm")
print(f"circle centre: x = {CENTRE[0]} nm, y = {CENTRE[1]} nm")
print(f"g: mean {g_mean:.4f}, spread {g_spread:.4f}, max {g_max:.4f}")
print("Radius errors: h, mean, spread, largest lag (all nm)")
for h, row in zip(spacings, table):
    print(f"  {h:6.3f} {row[0]:9.4f} {row[1]:8.4f} {row[2]:8.4f}")
print("Area: h (nm), error (nm2), error (%), exact-field bias (nm2)")
for h, row in zip(spacings, table):
    print(f"  {h:6.3f} {row[3]:10.2f} {100*row[3]/area_ideal:8.3f} {row[6]:8.3f}")
print("Observed orders: finer h (nm), mean, spread, max lag, area")
for h, o in zip(spacings[1:], orders):
    print(f"  {h:6.3f} {o[0]:7.3f} {o[1]:7.3f} {o[2]:7.3f} {o[3]:7.3f}")
print("Area-corrected front: h, rms radius error, mean error (nm)")
for h, row in zip(spacings, table):
    print(f"  {h:6.3f} {row[4]:8.4f} {row[5]:9.5f}")
print(f"mean error/h, h->0: {mean_coef:.4f}; formula {mean_coef_formula:.4f}")
print(f"area error/h, h->0: {area_coef:.2f} nm; formula {area_coef_formula:.2f} nm")
print(f"finest grid: spread formula {spread_formula:.4f} nm")
print(f"finest grid: pattern deviation {100*pattern_dev:.2f} % of largest lag")
print(f"finest grid: mean radius error {100*mean_err[-1]/R:.4f} % of R")
print(f"area bias at h = {h_bias:.0f} nm: {bias:.3f}; formula {bias_formula:.3f} nm2")
print(f"t = {t_early:.0f} min, h = {h_early} nm: mean {early:.4f}, "
      f"formula {early_formula:.4f} nm")
print(f"h = 2.5 nm, half time step: mean error {half_dt:.4f} nm")
print(f"h for 1 nm largest lag (formula): {h_for_1nm:.2f} nm")
print(f"rough inputs: {temp:.0f} K, {pressure_torr} Torr, Ea {activation_ev} eV")
print(f"  surface energy {surface_energy} J/m2, atom volume {atom_volume:.1e} m3")
print(f"  roughness {100*roughness_fraction:.0f} % of film, sticking at most {sticking}, "
      f"pitch {pitch:.0f} nm")
print(f"  molecule diameter {molecule_diameter*1e9:.1f} nm")
print(f"1 K temperature error: {temp_effect:.2f} nm of film")
print(f"film roughness: {roughness_fraction*film:.1f} nm")
print(f"capillary length {cap_length:.2f} nm; pessimistic lag {cap_effect:.2f} nm")
print(f"neighbour shadowing, high bound: {shadow_effect:.2f} nm")
print(f"gas mean free path: {free_path:.2f} mm")
print("success")
```

Printed output:

```
R0 = 50 nm, F = 10 nm/min, t = 10 min
ideal radius 150 nm, ideal area 70685.8 nm2
ln(R/R0) = 1.0986; F dt/h = 0.5; half box 180 nm
circle centre: x = 1.7 nm, y = 0.9 nm
g: mean 0.4244, spread 0.2258, max 0.7071
Radius errors: h, mean, spread, largest lag (all nm)
  10.000   -2.5025   1.1852   3.9044
   5.000   -1.2028   0.6148   1.9463
   2.500   -0.5916   0.3096   0.9720
   1.250   -0.2936   0.1550   0.4857
   0.625   -0.1462   0.0775   0.2428
Area: h (nm), error (nm2), error (%), exact-field bias (nm2)
  10.000   -2397.09   -3.391  -53.270
   5.000   -1142.00   -1.616  -13.063
   2.500    -559.54   -0.792   -3.276
   1.250    -277.16   -0.392   -0.822
   0.625    -137.95   -0.195   -0.205
Observed orders: finer h (nm), mean, spread, max lag, area
   5.000   1.057   0.947   1.004   1.070
   2.500   1.024   0.990   1.002   1.029
   1.250   1.011   0.998   1.001   1.014
   0.625   1.005   1.000   1.000   1.007
Area-corrected front: h, rms radius error, mean error (nm)
  10.000   1.1638   0.06088
   5.000   0.6070   0.01371
   2.500   0.3074   0.00327
   1.250   0.1544   0.00080
   0.625   0.0774   0.00020
mean error/h, h->0: -0.2331; formula -0.2331
area error/h, h->0: -219.71 nm; formula -219.72 nm
finest grid: spread formula 0.0775 nm
finest grid: pattern deviation 0.42 % of largest lag
finest grid: mean radius error -0.0975 % of R
area bias at h = 5 nm: -13.091; formula -13.090 nm2
t = 4 min, h = 1.25 nm: mean -0.1567, formula -0.1559 nm
h = 2.5 nm, half time step: mean error -0.5998 nm
h for 1 nm largest lag (formula): 2.57 nm
rough inputs: 893 K, 0.2 Torr, Ea 1.7 eV
  surface energy 1.0 J/m2, atom volume 2.0e-29 m3
  roughness 5 % of film, sticking at most 0.01, pitch 1000 nm
  molecule diameter 0.5 nm
1 K temperature error: 2.47 nm of film
film roughness: 5.0 nm
capillary length 1.62 nm; pessimistic lag 1.80 nm
neighbour shadowing, high bound: 0.18 nm
gas mean free path: 0.42 mm
success
```
